What does a −1/4 oxygen-pressure slope say about acceptor doping?

**Question**

I measured the electronic conductivity of a nominally undoped, n-type oxide at fixed temperature. On a log–log plot against oxygen pressure it is a straight line of slope −1/4 over four decades.

My reasoning was this. Removing oxygen creates a doubly charged vacancy and two electrons, so n²[V_O••] is proportional to p^(−1/2). In a pure oxide [V_O••] = n/2, which gives n ∝ p^(−1/6). If acceptors fix [V_O••], the result is n ∝ p^(−1/4). I see −1/4, so my sample must contain acceptor impurities that control the vacancies. Is that conclusion sound, and if not, what measurement would settle it?

**Answer**

The conclusion does not follow. Your two cases both assume that every charged vacancy has lost two electrons. If most have lost one, a pure oxide has n = [V_O•], while mass action makes n[V_O•] proportional to p^(−1/2). Hence n² ∝ p^(−1/2), which is again a slope of −1/4. To see when each explanation applies, and how to separate them, both charge states must be kept in one calculation.

**Populations of the vacancies**

Let a = p/p₀ be the oxygen pressure relative to a reference, and θ the thermal energy. Write V0, V1 and V2 for the densities of neutral, singly ionized and doubly ionized vacancies, n for the electron density and A for the density of acceptors, each carrying one negative charge. I assume a dilute, non-degenerate oxide, no binding between acceptors and vacancies, and negligible holes, donor impurities and cation defects. The conductivity follows n if its electronic part has been isolated and the electron mobility does not depend on pressure.

The algebra is in atomic units. With the Fermi level μ measured from the conduction band edge, a parabolic band of mass m holds

n = [(2m)^(3/2)/(2π²)] ∫₀^∞ √ε exp[(μ − ε)/θ] dε.

The integral of √ε exp(−ε/θ) is (√π/2)θ^(3/2), so

n = Nc exp(μ/θ), Nc = 2(mθ/2π)^(3/2).

Let E0 be the free energy for forming a neutral vacancy at a = 1. The removed atom joins the gas as half an O₂ molecule, whose chemical potential contains (θ/2) ln a. This raises the cost of a vacancy at higher pressure. With N_O oxygen sites per volume, few of them empty,

V0 = N_O exp(−E0/θ) a^(−1/2).

Moving one electron from the vacancy to the band edge costs E1; placing it at the Fermi level instead adds μ. The second electron costs E2 + μ. The singly ionized vacancy holds one unpaired electron with two spin states, while the other two charge states are taken as non-degenerate. Therefore

V1 = 2 N_O a^(−1/2) exp[−(E0 + E1 + μ)/θ],

V2 = N_O a^(−1/2) exp[−(E0 + E1 + E2 + 2μ)/θ].

Multiplying by n removes one factor exp(−μ/θ) from each ratio:

K1 = nV1/V0 = 2Nc exp(−E1/θ),

K2 = nV2/V1 = (Nc/2) exp(−E2/θ).

The constant K2 is the electron density at which V1 and V2 are equal. A deep second level, meaning a large E2, makes K2 small.

**One equation for n**

Define

S = nV1 = K1V0 = Ks a^(−1/2), Ks = K1 N_O exp(−E0/θ).

Then V1 = S/n and V2 = K2V1/n = K2S/n². Charge neutrality, n + A = V1 + 2V2, becomes

n + A = S/n + 2K2S/n².

Multiplication by n² gives

n²(n + A) = S(n + 2K2).

Neutral vacancies are absent because they carry no charge. They change the oxygen content but not this equation.

Take logarithms:

ln S = 2 ln n + ln(n + A) − ln(n + 2K2).

At fixed A and temperature, d ln(n + A) = [n/(n + A)] d ln n, and likewise for the last term. So d ln S = B d ln n, with

B = 2 + n/(n + A) − n/(n + 2K2).

Both fractions lie between 0 and 1, so B is positive and each S belongs to one n. Since d ln S = −(1/2) d ln a,

d ln n/d ln a = −1/(2B).

**Where −1/4 comes from**

The slope is −1/4 when B = 2, that is, when the two fractions cancel. This happens in two opposite limits.

If n is far below both A and 2K2, both fractions vanish. The neutrality equation reduces to n²A = 2K2S, or

n = (2K2Ks/A)^(1/2) a^(−1/4).

Here doubly ionized vacancies balance the acceptors, V2 = A/2. This is your explanation.

If n is far above both A and 2K2, both fractions tend to 1. The equation reduces to n³ = Sn, or

n = Ks^(1/2) a^(−1/4).

Here singly ionized vacancies balance the electrons, and the acceptor density has dropped out. For an undoped oxide the condition is n ≫ 2K2.

Between these limits the slope can go either way. Subtracting the fractions gives

B − 2 = n(2K2 − A)/[(n + A)(n + 2K2)].

For A < 2K2 the slope is shallower than −1/4, and it approaches −1/6 when A ≪ n ≪ 2K2. For A > 2K2 it is steeper, and it approaches −1/2 when 2K2 ≪ n ≪ A. In that last range singly ionized vacancies balance the acceptors, so V1 = A and n = S/A. Acceptor doping by itself therefore does not guarantee −1/4.

At A = 2K2 the slope is −1/4 at every pressure within this model. The factors (n + A) and (n + 2K2) cancel and leave n² = S: the electrons are matched by V1 and the acceptors by 2V2.

**Two oxides with nearly the same curve**

Take two model oxides at θ = 0.1 eV (1160 K), with N_O = 0.05 Å⁻³ and the free-electron mass, so that Nc = 1.909×10⁻⁴ Å⁻³.

Oxide X has no acceptors. Its energies are E0 = 2.7 eV, E1 = 0.1 eV and E2 = 1.0 eV. Then

2K2 = 1.909×10⁻⁴ × exp(−10) = 8.67×10⁻⁹ Å⁻³,

and Ks = 1.320×10⁻¹⁷ Å⁻⁶.

Oxide Y has A = 2×10⁻⁴ Å⁻³, with E1 = 0.05 eV and E2 = 0.1 eV, so that 2K2 = 7.02×10⁻⁵ Å⁻³. Its E0, 2.6455 eV, was tuned to give the same n as in X at a = 10⁻¹⁰; this makes Ks = 3.755×10⁻¹⁷ Å⁻⁶.

At that pressure a^(−1/4) = 316.2, and the limiting formulas give

X: (1.320×10⁻¹⁷)^(1/2) × 316.2 = 1.149×10⁻⁶ Å⁻³,

Y: (7.023×10⁻⁵ × 3.755×10⁻¹⁷/2×10⁻⁴)^(1/2) × 316.2 = 1.148×10⁻⁶ Å⁻³.

The full solution, which finds the Fermi level from neutrality with holes and site filling included, is 1.153×10⁻⁶ Å⁻³ for both, or 1.15×10¹⁸ cm⁻³.

From a = 10⁻¹² to 10⁻⁸ the fitted slopes are −0.2489 for X and −0.2515 for Y. The two electron densities differ by at most 1.4 percent of the value in Y at the nine pressures compared. An uncertainty of a few percent in the conductivity would hide the difference. Replacing Boltzmann by Fermi–Dirac occupation moves either slope by less than 0.001.

The vacancies behind these curves are quite different. At a = 10⁻¹⁰, in Å⁻³:

X: V1 = 1.15×10⁻⁶, V2 = 4.3×10⁻⁹

Y: V1 = 3.25×10⁻⁶, V2 = 9.90×10⁻⁵

**Change the acceptor content**

Keep pressure and temperature fixed and vary A. Then d ln S = 0, and the logarithmic equation gives

0 = B d ln n + [A/(n + A)] d ln A,

d ln n/d ln A = −[A/(n + A)]/B.

If the measured pressure slope is −1/4, then B = 2 and

d ln n/d ln A = −(1/2) A/(n + A).

As long as electrons and acceptors carry all the negative charge, the dopant response thus measures the acceptors' share of it. The response is −1/2 if acceptors dominate and 0 if electrons dominate.

The full solution at a = 10⁻¹⁰ gives −0.501 for Y. For X with a trace of acceptor, A = 10⁻⁸ Å⁻³, it gives −0.004. Doubling the acceptor content would lower n by a factor near √2 in Y and by a fraction of a percent in X.

This response refers to a fractional change in A, so the acceptor content already present must be measured too, for example by chemical analysis. If the sample also contains donor impurities, A stands for the net content, acceptors minus donors, so both must be analysed. Judged by the amount added, the order is reversed: a small addition ΔA lowers n by the fraction ΔA/[2(n + A)], which is larger in X than in Y.

A larger addition also separates them, but must be read differently. Add 10⁻⁵ Å⁻³ of acceptor to each oxide:

- In Y this is 5 percent more acceptor. The electron density falls to (2.0/2.1)^(1/2) = 0.976 of its former value, and the fitted slope remains −0.2515.
- In X the addition is almost nine times the original n. The electron density falls to 0.12 of its former value, and the fitted slope becomes −0.45, close to the −1/2 expected when singly ionized vacancies balance the acceptors. Much more acceptor would push n below 2K2 and bring the slope back towards −1/4, although in X it would come close to that value only at acceptor densities too high for this dilute model.

The strong response of X does not mean that acceptors controlled it beforehand. It means that the addition has moved it into another regime. A change in A that is small compared with n + A is sure to test the original regime; a larger one may or may not leave it, and in Y a doubling does not. After a larger addition, a clearly steeper pressure slope reveals the change of regime, but a slope near −1/4 does not prove that the regime has stayed the same, because very heavy doping moves the slope back towards that value.

Purification is informative too. With its acceptors removed and all else held fixed, Y has a slope of −0.172, close to the −1/6 you expected of a pure oxide.

**Counting vacancies, and a trap in weighing the sample**

The total vacancy density also distinguishes the two. In X it nearly equals n, and its fitted slope is −0.252. In Y it stays close to A/2 = 10⁻⁴ Å⁻³, with a slope of −0.006.

The pressure slope of a mass change alone does not show this contrast. Neutrality gives V2 = (n + A − V1)/2, so the total is

V0 + V1 + V2 = A/2 + (n + V1)/2 + V0.

In the acceptor regime V1 = nV2/K2 ≈ nA/(2K2), which is proportional to n. The part above A/2 therefore follows a^(−1/4) as well, as long as V0 is small. In Y the fitted slope of this part is −0.251. The slope of the change therefore cannot separate the two oxides, whereas the absolute vacancy density can. The size of the change also carries information if n itself is known: the oxygen lost per added electron is about [1 + A/(2K2)]/2 ≈ 1.9 in Y and about 1 in X.

Ionic conductivity needs similar care. In X, V1 ≈ n implies V2 = K2V1/n ≈ K2, which does not depend on pressure. If the doubly ionized vacancies were the only mobile ones, the ionic conductivity would be flat in both oxides. In Y, moreover, the vacancies carry 174 times the charge density of the electrons at a = 10⁻¹⁰, and about 550 times at a = 10⁻⁸. Unless the electron mobility exceeds the vacancy mobility by much more than the largest such factor in the range measured, the total conductivity does not show the slope of n.

**One sample can show both kinds of −1/4**

Give X an acceptor density of 10⁻⁶ Å⁻³, which is well above its 2K2. The local slopes are:

a = 1: n = 3.4×10⁻¹⁰ Å⁻³, slope −0.255

a = 10⁻⁸: n = 1.25×10⁻⁷ Å⁻³, slope −0.425

a = 10⁻¹⁴: n = 1.10×10⁻⁵ Å⁻³, slope −0.261

At the highest pressure n is below both 2K2 and A, and doubly ionized vacancies balance the acceptors. At the lowest, n is above both, and singly ionized vacancies balance the electrons. Even for a sample known to contain acceptors, a −1/4 range need not be caused by them.

**A third origin**

Singly ionized vacancies are not the only alternative. Suppose an undoped oxide forms many oxygen Frenkel pairs: doubly ionized vacancies together with doubly charged oxygen interstitials of density I, with V2·I = F. If both far outnumber the electrons and V1, neutrality gives V2 ≈ I ≈ √F. Since n²V2 = K2S,

n = (K2Ks/√F)^(1/2) a^(−1/4).

With the energies of Y, no acceptors and F = 10⁻⁸ Å⁻⁶, the fitted slope is −0.2508. A trace of acceptor much smaller than √F hardly changes V2, so the dopant response is again near zero. A vanishing d ln n/d ln A therefore rules out control by acceptors, but does not by itself prove singly ionized vacancies. The vacancy density separates these two: it is nearly constant in the Frenkel case and falls with pressure in the other, as a^(−1/4) while V0/V1 = n/K1 is small and more steeply, towards a^(−1/2), when a deep first level makes neutral vacancies the majority. The pressure slope of the weight does not separate them, even if the absolute oxygen content is known, because weighing gives vacancies minus interstitials. By neutrality this net loss is (n + V1)/2 + V0. With V2 nearly constant, V1 = nV2/K2 is proportional to n, so the net loss also follows a^(−1/4) as long as V0 is small. Its size relative to n, about (1 + V2/K2)/2, is near 1.9 in this example against 1 in X, but it equals 1 when V2 = K2, so this comparison needs n and is not always decisive.

**How this bears on a real oxide**

X and Y are not fits to materials. The 1 eV second level of X is a deliberate choice; with the second level of Y, doubly ionized vacancies would dominate at the same n. Your suspicion of impurities is also reasonable. For X to count as undoped at a = 10⁻¹⁰, A must be far below n, and n/N_O is only 23 per million oxygen sites. Nominally pure ceramics can contain more acceptor impurity than that.

The band model is another weak point. In reduced ceria the electrons are localized on cerium ions, so the density of available sites takes the place of Nc. With half as many cation sites as oxygen sites, that density would be 0.025 Å⁻³, about 130 times the Nc used here. If the energies of X are kept and changes in spin factors ignored, K2 and Ks both grow 130-fold. At a = 10⁻¹⁰ the neutrality equation then gives n ≈ 1.4×10⁻⁵ Å⁻³ and a slope near −0.24, so the ambiguity survives.

Acceptor-doped electrolytes can contain ten times more acceptor than Y, and binding between acceptors and vacancies can then matter. If half the vacancies were bound, at every pressure, n²V2 = K2S would raise n by √2 and leave the −1/4 slope unchanged.

**How far the formula holds**

The slope formula was compared with finite differences of the full Boltzmann solution, for acceptor densities from 0 to 2×10⁻⁴ Å⁻³ in X and from 0 to 4×10⁻⁴ Å⁻³ in Y, at pressures from a = 10⁻¹⁴ to 10⁻⁴. The largest difference in slope was 2.5×10⁻⁴. The formula fails when holes enter the charge balance, when the electrons become degenerate, or when vacancies are so dense that they interact or order.

For your sample, the −1/4 line establishes B ≈ 2 within this model, and no more. A small change in acceptor content at fixed pressure and temperature, with the net content known both before and after, will show whether acceptors are responsible. If they are not, and cation defects can be excluded, the next thing to obtain is the absolute density of the vacancies themselves, not merely the net loss of oxygen, at two or more pressures. Cation defects, left out of this model, offer further routes to −1/4. In an oxide MO₂, triply charged cation interstitials of density M obey n³M ∝ 1/a, and n = 3M gives n ∝ a^(−1/4) with no oxygen vacancies at all. Cation vacancies frozen in from processing fix V2 just as acceptors do, yet an analysis for impurities does not count them. Apart from the estimate for ceria, which follows from the neutrality equation, the numerical results quoted here are listed in the output below or follow directly from it.

Calculated quantities

```
thermal energy 0.100 eV, temperature 1160 K
band gap 3.0 eV, oxygen sites 0.050 1/angstrom^3
effective band density Nc 1.909e-04 1/angstrom^3
X: E0 2.7000, E1 0.10, E2 1.00 eV
X: K1 1.405e-04, 2 K2 8.667e-09 1/angstrom^3
X: Ks 1.320e-17 1/angstrom^6
Y: E0 2.6455, E1 0.05, E2 0.10 eV
Y: K1 2.316e-04, 2 K2 7.023e-05 1/angstrom^3
Y: Ks 3.755e-17 1/angstrom^6
acceptors: X 0, Y 2.0e-04 1/angstrom^3
relative pressure a; n in X; n in Y (1/angstrom^3)
  1e-12  3.6374e-06  3.6876e-06
  1e-11  2.0474e-06  2.0591e-06
  1e-10  1.1532e-06  1.1532e-06
  1e-09  6.5038e-07  6.4702e-07
  1e-08  3.6758e-07  3.6338e-07
largest difference of n, X against Y: 1.36 percent
fitted slope: X -0.2489, Y -0.2515
same with Fermi-Dirac: X -0.2486, Y -0.2509
n at a = 1e-10: 1.1532e-06 1/angstrom^3 = 1.153e+18 1/cm^3
limiting formulas there: X 1.1489e-06, Y 1.1483e-06 1/angstrom^3
X at 1e-10: V0 9.397e-09, V1 1.145e-06, V2 4.301e-09 1/angstrom^3
Y at 1e-10: V0 1.618e-08, V1 3.250e-06, V2 9.895e-05 1/angstrom^3
Y at 1e-10: vacancy charge / electron charge 174.4
dopant order at 1e-10: X with A = 1e-8 1/angstrom^3: -0.0043
dopant order at 1e-10: Y: -0.5007
acceptors added to both: 1.0e-05 1/angstrom^3
n after / before at 1e-10: X 0.1200, Y 0.9759
fitted slope after adding: X -0.4528, Y -0.2515
Y without acceptors: slope -0.1719, n(1e-10) 6.608e-06 1/angstrom^3
slope of total vacancies: X -0.2524, Y -0.0063
slope of vacancy change in Y: -0.2514
undoped Y, Frenkel product 1.0e-08 1/angstrom^6: slope -0.2508
X with A = 1e-06 1/angstrom^3: a, n, local slope
  1e+00  3.449e-10  -0.2548
  1e-08  1.254e-07  -0.4251
  1e-14  1.100e-05  -0.2607
A = 2 K2 in X: largest departure from -1/4: 3.3e-05
largest error of slope formula: 2.5e-04
largest relative error of cubic for n: 4.0e-03
```
